# Adiabatic magnetisation of a type I superconductor: limits and scaling

A field that reversibly drives a thermally isolated type I superconductor normal cools it, because at equal temperature the normal state has the larger entropy. This page derives the final temperature $T_f$ from the starting temperature $T_i<T_c$, finds its limiting forms, and evaluates them for a model of aluminium.

## Premises

- The sample is a type I cylinder, long, parallel to the field $H$ and much thicker than the penetration depth. Phase boundaries carry no energy or entropy.
- The magnetisation is $M=-H$ in the superconducting phase and $M=0$ in the normal phase. Units are SI, extensive quantities are per mole, and $v$ is the molar volume.
- The process is reversible and adiabatic. The entropy is that of the electrons plus that of the lattice, at a common temperature.
- The lattice specific heat is $\beta T^3$ in both phases. The normal electronic entropy is $\gamma T$.
- The superconducting electronic entropy $s_{es}$ follows weak-coupling BCS theory with an isotropic gap $\Delta(T)$. At zero temperature $\Delta_0=ak_BT_c$, where $a=\pi e^{-C}$ = 1.764 and $C$ is Euler's constant.

In each phase $M$ is independent of $T$, so the Maxwell relation $(\partial s/\partial H)_T=\mu_0v(\partial M/\partial T)_H$ makes the entropy independent of field. Complete conversion to the normal state therefore obeys

$$\gamma T_f+\tfrac13\beta T_f^3=s_{es}(T_i)+\tfrac13\beta T_i^3. \tag{1}$$

## Dimensional analysis

The five quantities $T_f,T_i,T_c,\gamma,\beta$ contain two independent dimensions, temperature and molar entropy, so they form three groups:

$$r=\frac{T_f}{T_i},\qquad t_i=\frac{T_i}{T_c},\qquad b=\frac{\beta T_c^2}{3\gamma}=\frac{T_c^2}{T_*^2}.$$

At $T_*=\sqrt{3\gamma/\beta}$ the lattice and electronic entropies of the normal state are equal. Define $t=T/T_c$, the entropy ratio $g=s_{es}/\gamma T$ with starting value $g_i$, and the lattice weight $L=bt_i^2$. Equation (1) becomes

$$r+Lr^3=g_i+L. \tag{2}$$

The left side increases with $r$, so there is one real root, and $g_i<1$ implies $g_i<r<1$. The triple-angle identity for sinh gives

$$r=\frac{2}{\sqrt{3L}}\sinh\left[\frac13\,\mathrm{arsinh}\left(\frac32\sqrt{3L}\,(g_i+L)\right)\right]. \tag{3}$$

## The electronic entropy

Let $x=\Delta/k_BT$, and let $u$ be the band energy from the Fermi level in units of $k_BT$. A quasiparticle has reduced energy $E=\sqrt{u^2+x^2}$ and occupation $f=1/(e^E+1)$. With a constant density of states $N_0$ per spin, $\gamma=2\pi^2N_0k_B^2/3$, and the Fermi-gas entropy gives

$$g=\frac{6}{\pi^2}\int_0^\infty\left[\ln(1+e^{-E})+Ef\right]du=\frac{6x^2}{\pi^2}\sum_{n=1}^\infty(-1)^{n+1}K_2(nx). \tag{4}$$

The series of modified Bessel functions follows by expanding in $e^{-nE}$ and setting $u=x\sinh\theta$. The BCS gap equation ties $x$ to $t$:

$$t=\frac{a}{x}\,e^{-J},\qquad J=\ln\frac{\Delta_0}{\Delta}=2\int_0^\infty\frac{f}{E}\,du. \tag{5}$$

At $x=0$, $g=1$. Since $dg/dx=-(6x/\pi^2)\int_0^\infty f(1-f)\,du$ is negative, $g<1$ below $T_c$ and the sample cools.

## Small and large lattice weight

**Small $L$.** Iterating (2) gives $r=g_i+L(1-g_i^3)+O(L^2)$. Inserting $0<r<g_i+L$ into the cubic term of (2) shows that

$$T_f\simeq T_i\,(g_i+L) \tag{6}$$

is an overestimate by a fraction of itself smaller than $L(g_i+L)^2$.

If the BCS entropy is replaced by the power law $s_{es}=\gamma T^3/T_c^2$, then $g=t^2$ and (6) reads

$$T_f\simeq T_i^3\left(\frac1{T_c^2}+\frac{\beta}{3\gamma}\right). \tag{7}$$

**Large $L$.** Expanding (2) in powers of $1/L$ gives

$$1-r=\frac{1-g_i}{3L}\left[1-\frac{g_i}{3L}+O(L^{-2})\right].$$

The fractional cooling falls as $1/L$, because the electrons must also cool the lattice. The crossover between the two regimes lies at $L\sim1$, that is $T_i\sim T_*$. Reaching $L>1$ with $T_i<T_c$ requires $b>1$.

## High and low starting temperature

**Near $T_c$.** For small $x$ the derivative of $g$ tends to $-3x/\pi^2$, so $g\simeq1-3x^2/2\pi^2$. The Ginzburg–Landau limit of (5) is $x^2\simeq8\pi^2(1-t)/7\zeta(3)$. Hence $1-g\simeq j(1-t)$, with $j=12/7\zeta(3)$ = 1.426. Linearising (2) about $r=1$ yields

$$T_i-T_f\simeq\frac{j}{1+3b}\,(T_c-T_i).$$

The cooling vanishes linearly at $T_c$.

**Far below $T_c$.** Put $x_0=a/t\gg1$. Then $J\simeq2K_0(x_0)\simeq\sqrt{2\pi/x_0}\,e^{-x_0}$, so the shift of the gap is exponentially small, as are the terms $n\ge2$ of (4) relative to the first. The large-argument expansion of $K_2$ leaves

$$g\simeq A\,x_0^{3/2}e^{-x_0}\left[1+\frac{15}{8x_0}+O(x_0^{-2})\right],\qquad A=\frac{3\sqrt2}{\pi^{3/2}}. \tag{8}$$

For $b\ll1$, equation (6), with $x_0$ taken at $T_i$, now has two regimes.

- For $g_i\gg L$ the quasiparticles set the result: $T_f\simeq AaT_c\,x_0^{1/2}e^{-x_0}$, with relative corrections $15/8x_0$ and $L/g_i$.
- For $g_i\ll L$ the lattice sets it: $T_f\simeq\beta T_i^3/3\gamma$, with relative correction $g_i/L$. The leading term is independent of $T_c$.

The crossover temperature $T_\times$ is defined by $g_i=L$. Taking logarithms with (8) gives $T_\times\simeq aT_c/x_\times$, where $x_\times$ is the large root of

$$x_\times=\Lambda+\frac72\ln x_\times+\frac{15}{8x_\times},\qquad \Lambda=\ln\frac{A}{a^2b}. \tag{9}$$

As $b\to0$, $T_\times/T_c$ thus falls logarithmically, as $a/\Lambda$.

**Local exponent.** Let $\kappa=g_i+t_i\,(dg/dt)_i+3L$, the starting specific heat divided by $\gamma T_i$. Differentiating (1) gives

$$\frac{d\ln T_f}{d\ln T_i}=\frac{\kappa}{r+3Lr^3}.$$

This tends to $x_0-\tfrac12+15/8x_0$ in the quasiparticle regime and to 3 in the lattice regime.

## Partial conversion and the field scale

The temperature stays at $T_i$ until $H$ reaches the critical field $H_c(T_i)$. The two phases then coexist, and the sample moves along $H_c(T)$. With normal fraction $\phi$ and $\rho=T/T_i$, entropy conservation reads

$$\rho\left[\phi+(1-\phi)\,g(T)+L\rho^2\right]=g_i+L. \tag{10}$$

For $\phi\to0$, linearisation gives $1-\rho\simeq\phi(1-g_i)/\kappa$. For $\phi\gg g_i+L$, the first term in the bracket dominates, and

$$\rho\simeq\frac{g_i+L}{\phi}\left[1-\frac{(1-\phi)\,g(T)+L\rho^2}{\phi}\right].$$

To leading order $T\simeq T_f/\phi$. This asymptote meets $T_i$ at the crossover fraction $\phi_\times=g_i+L$.

The Clausius–Clapeyron relation $\gamma T(1-g)=-\mu_0vH_c\,dH_c/dT$ shows that $H_c$ rises on cooling, so a field $H_c(0)$ suffices to complete the conversion. Equating $\mu_0vH_c(0)^2/2$ to the BCS condensation energy $N_0\Delta_0^2/2$ gives

$$\mu_0H_c(0)=aT_c\sqrt{\frac{3\mu_0\gamma}{2\pi^2v}}.$$

## Numbers for a model of aluminium

We take the compiled Debye temperature of Al, $\Theta$ = 428 K (Wikipedia). We assume type I behaviour, $T_c$ = 1.2 K, $\gamma$ = 1.4 mJ/(mol K²) and $v$ = 10 cm³/mol. The results below belong to this model.

The Debye law gives $\beta=12\pi^4R/5\Theta^3$ = 0.0248 mJ/(mol K⁴), with $R$ the gas constant. Then $T_*$ = 13.0 K and $b$ = 0.00850, so every start below $T_c$ has small $L$. The field scale is $\mu_0H_c(0)$ = 10.9 mT. Equations (4) and (5) give $T_\times$ = 0.1723 K, and the expansion (9) gives 0.1721 K.

A start at $T_i$ = 0.3 K has $x_0$ = 7.06 and lies in the quasiparticle regime, with the lattice holding 3.2 % of the entropy. The corrections build up as follows.

| Level of calculation | $T_f$ (mK) |
|---|---|
| Leading term of (8), without the lattice | 3.70 |
| With the $15/8x_0$ correction | 4.68 |
| With the lattice term of (6) as well | 4.84 |
| Full solution of (3), (4) and (5) | 4.91 |

The error bound on (6) is 1.4 × 10⁻⁷ here, and the local exponent is 6.69. The crossover fraction is $\phi_\times$ = 0.0164, and converting half the sample gives 9.83 mK. The power law (7) predicts a final temperature 3.8 times the BCS value.

The next table runs from the lattice regime, in its first row, towards $T_c$.

| $T_i$ (K) | $g_i$ | $L$ | $T_f$, BCS (mK) | $T_f$, power law (7) (mK) |
|---|---|---|---|---|
| 0.12 | 1.37 × 10⁻⁶ | 8.50 × 10⁻⁵ | 0.0104 | 1.21 |
| 0.2 | 7.87 × 10⁻⁴ | 2.36 × 10⁻⁴ | 0.205 | 5.60 |
| 0.3 | 0.0158 | 5.31 × 10⁻⁴ | 4.91 | 18.9 |
| 0.6 | 0.257 | 0.00213 | 155 | 151 |
| 0.9 | 0.630 | 0.00478 | 570 | 511 |